# White noise that compensates linear-friction errors in second-generation Car-Parrinello dynamics: a program that tests the result

```python
"""
Result under test: if approximate forces on ions equal the true force minus
gamma_D*M*v, and a thermostat adds the drag -gamma_L*M*v, canonical sampling at
temperature T needs white noise with, for each Cartesian component,
    <Xi(t) Xi(t')> = S delta(t-t'),   S = 2 (gamma_D + gamma_L) M k T.
Symbols: M ion mass, v velocity, k Boltzmann constant, omega angular frequency
of a harmonic mode, tau memory time of the friction, dt time step.
Working units: eV, nm, ps (mass in eV ps^2/nm^2), unless marked reduced.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import expm, solve_continuous_lyapunov, solve_discrete_lyapunov
from scipy.optimize import brentq


def stationary_covariance(drift, noise):
    """Covariance of dz = drift z dt + dW, with <dW dW^T> = noise dt."""
    return solve_continuous_lyapunov(drift, -noise)


# --- Symbolic: which noise matrix makes the Gibbs density stationary? ---
x1, x2, p1, p2 = sp.symbols("x1 x2 p1 p2", real=True)
m1, m2, beta = sp.symbols("m1 m2 beta", positive=True)
S11, S12, S22 = sp.symbols("S11 S12 S22")
U = sp.Function("U")(x1, x2)
g1 = sp.Function("g1")(x1, x2)
g2 = sp.Function("g2")(x1, x2)
H = p1**2 / (2 * m1) + p2**2 / (2 * m2) + U


def gibbs_derivative(f, q):
    """Derivative of f*exp(-beta H) with respect to q, over exp(-beta H)."""
    return sp.diff(f, q) - beta * f * sp.diff(H, q)


residual = sp.Integer(0)
for x, p, m, g in ((x1, p1, m1, g1), (x2, p2, m2, g2)):
    residual += -gibbs_derivative(p / m, x)
    residual += gibbs_derivative(sp.diff(U, x) + g * p, p)
one = sp.Integer(1)
for strength, pa, pb in ((S11, p1, p1), (2 * S12, p1, p2), (S22, p2, p2)):
    residual += strength * gibbs_derivative(gibbs_derivative(one, pa), pb) / 2
conditions = sp.Poly(sp.expand(residual), p1, p2).coeffs()
solutions = sp.solve(conditions, [S11, S12, S22], dict=True)
assert len(solutions) == 1
assert sp.simplify(solutions[0][S11] - 2 * g1 * m1 / beta) == 0
assert sp.simplify(solutions[0][S22] - 2 * g2 * m2 / beta) == 0
assert sp.simplify(solutions[0][S12]) == 0

# --- Stochastic trajectories in a double well (reduced units) ---
rng = np.random.default_rng(7)
well_mass, well_kT, well_dt = 2.0, 0.5, 0.05


def simulate(total_drag, noise_strength, walkers=20000, burn=600, keep=1000):
    """Return M<v^2> and <x^2>; both arguments are functions of position."""
    x = np.ones(walkers)
    v = np.zeros(walkers)
    sum_v2 = sum_x2 = 0.0
    for step in range(burn + keep):
        x = x + 0.5 * well_dt * v
        a = 0.5 * well_dt * total_drag(x)
        impulse = well_dt * (x - x**3)
        impulse = impulse + np.sqrt(noise_strength(x) * well_dt) * rng.standard_normal(walkers)
        v = ((1 - a) * v + impulse / well_mass) / (1 + a)
        x = x + 0.5 * well_dt * v
        if step >= burn:
            sum_v2 += np.mean(v * v)
            sum_x2 += np.mean(x * x)
    return well_mass * sum_v2 / keep, sum_x2 / keep


def boltzmann_x2(kT):
    def weight(x):
        return np.exp(-(x**4 / 4 - x**2 / 2) / kT)
    top = quad(lambda x: x * x * weight(x), -6, 6)[0]
    return top / quad(weight, -6, 6)[0]


def varying_drag(x):
    return 0.4 + 0.3 + 0.5 / (1 + x * x)


kT_vary, x2_vary = simulate(varying_drag,
                            lambda x: 2 * varying_drag(x) * well_mass * well_kT)
# Constant drag: an error drag of -0.2 and a thermostat drag of 0.6 enter only
# through their sum 0.4, so this is an ordinary run with positive friction.
kT_heat, x2_heat = simulate(lambda x: -0.2 + 0.6,
                            lambda x: 2 * (-0.2 + 0.6) * well_mass * well_kT)
x2_target = boltzmann_x2(well_kT)
for kT_found, x2_found in ((kT_vary, x2_vary), (kT_heat, x2_heat)):
    # Tolerance covers sampling noise and the finite time step.
    assert abs(kT_found / well_kT - 1) < 0.015
    assert abs(x2_found / x2_target - 1) < 0.015

# Compensating noise omitted: only the thermostat noise acts.
well_gD, well_gL = 0.4, 0.6
kT_omit, x2_omit = simulate(lambda x: well_gD + well_gL,
                            lambda x: 2 * well_gL * well_mass * well_kT)
kT_omit_theory = well_kT * well_gL / (well_gL + well_gD)
assert abs(kT_omit / kT_omit_theory - 1) < 0.015
assert abs(x2_omit / boltzmann_x2(kT_omit_theory) - 1) < 0.015
gD_recovered = well_gL * well_kT / kT_omit - well_gL
assert abs(gD_recovered - well_gD) < 0.03

# --- Germanium ion in the melt ---
T = 1250.0                       # K
mass_u = 72.63                   # standard atomic weight
freq_THz = 5.0                   # rough typical vibration
gD, gL = 0.2, 0.3                # 1/ps, chosen
dt = 0.002                       # ps, chosen
tau = 0.005                      # ps, chosen friction memory
D_cm2s = 1e-4                    # rough self-diffusion coefficient
density = 5500.0                 # kg/m^3, rough melt density
gamma = gD + gL
kT = const.k * T / const.e
mass_kg = mass_u * const.atomic_mass
M = mass_kg * 1e6 / const.e
omega = 2 * np.pi * freq_THz
S = 2 * gamma * M * kT
kelvin = const.e / const.k
velocity_noise = S / M**2

oscillator = np.array([[0.0, 1.0], [-omega**2, -gamma]])
C_eq = stationary_covariance(oscillator, np.diag([0.0, velocity_noise]))
assert np.allclose(np.diag(C_eq), [kT / (M * omega**2), kT / M], rtol=1e-8)

# Relative entropy to the canonical state: finite difference against its law.
C_start = C_eq * np.array([[0.4, 0.0], [0.0, 0.7]])


def covariance_at(t):
    E = expm(oscillator * t)
    return C_eq + E @ (C_start - C_eq) @ E.T


def relative_entropy(t):
    R = np.linalg.solve(C_eq, covariance_at(t))
    return 0.5 * (np.trace(R) - 2 - np.log(np.linalg.det(R)))


h = 1e-4
for t in (0.11, 0.3, 0.77):
    slope = (relative_entropy(t + h) - relative_entropy(t - h)) / (2 * h)
    C_t = covariance_at(t)
    G = np.linalg.inv(C_eq) - np.linalg.inv(C_t)
    law = -0.5 * velocity_noise * (G @ C_t @ G)[1, 1]
    assert law < 0 and abs(slope / law - 1) < 2e-3

# Spurious cooling with neither noise nor thermostat.
undriven = np.array([[0.0, 1.0], [-omega**2, -gD]])


def undriven_energy(t):
    E = expm(undriven * t)
    C = E @ C_eq @ E.T
    return 0.5 * M * (C[1, 1] + omega**2 * C[0, 0]), 0.5 * M * C[1, 1]


T_after_1ps = T * np.exp(-gD * 1.0)
assert abs(undriven_energy(1.0)[0] * kelvin / T_after_1ps - 1) < 1e-3
power = (undriven_energy(0.4 + h)[0] - undriven_energy(0.4 - h)[0]) / (2 * h)
assert abs(power / (-2 * gD * undriven_energy(0.4)[1]) - 1) < 1e-3


def sampled_T(assumed_gD):
    return T * (gL + assumed_gD) / gamma


for guess in (0.0, 0.9 * gD):
    C = stationary_covariance(oscillator, np.diag([0.0, 2 * (gL + guess) * kT / M]))
    assert abs(M * C[1, 1] * kelvin / sampled_T(guess) - 1) < 1e-8

# Two coupled ions of unequal mass and friction: own noise or common noise.
pair_mass = np.array([M, 2 * M])
pair_gamma = np.array([0.35, 0.65])
spring = M * omega**2 * np.array([[1.3, -0.3], [-0.3, 1.3]])
pair_drift = np.block([[np.zeros((2, 2)), np.eye(2)],
                       [-spring / pair_mass[:, None], -np.diag(pair_gamma)]])


def pair_covariance(noise_gamma):
    q = np.concatenate([np.zeros(2), 2 * noise_gamma * kT / pair_mass])
    return stationary_covariance(pair_drift, np.diag(q))


C_own = pair_covariance(pair_gamma)
stiffness = M * omega**2
assert np.allclose(C_own[:2, :2] * stiffness / kT,
                   np.linalg.inv(spring) * stiffness, atol=1e-7)
assert np.allclose(np.diag(C_own)[2:] * pair_mass, kT, rtol=1e-7)
C_common = pair_covariance(np.full(2, pair_gamma.mean()))
pair_T = np.diag(C_common)[2:] * pair_mass * kelvin
assert pair_T[0] > 1.1 * T and pair_T[1] < 0.9 * T

# Friction with exponential memory but white compensating noise.
memory_drift = np.array([[0, 1, 0], [-omega**2, -gL, 1], [0, -gD / tau, -1 / tau]])
C_mem = stationary_covariance(memory_drift, np.diag([0, velocity_noise, 0]))
memory_factor = 1 + (omega * tau)**2 + gamma * tau
T_kin_memory = T * gamma / (gL + gD / memory_factor)
T_conf_memory = T_kin_memory * (1 - gD * tau / memory_factor)
assert abs(M * C_mem[1, 1] * kelvin / T_kin_memory - 1) < 1e-7
assert abs(M * omega**2 * C_mem[0, 0] * kelvin / T_conf_memory - 1) < 1e-7

# Finite time step: half drift, midpoint kick, half drift.
a = 0.5 * gamma * dt
half_drift = np.array([[1, dt / 2], [0, 1]])
kick = np.array([[1, 0], [-omega**2 * dt / (1 + a), (1 - a) / (1 + a)]])
step_noise = half_drift @ np.diag([0, velocity_noise * dt / (1 + a)**2]) @ half_drift.T
C_step = solve_discrete_lyapunov(half_drift @ kick @ half_drift, step_noise)
T_kin_step = T / (1 - (omega * dt)**2 / 4)
assert abs(M * C_step[1, 1] * kelvin / T_kin_step - 1) < 1e-7
assert abs(M * omega**2 * C_step[0, 0] / kT - 1) < 1e-7

# Quantum nuclei: harmonic level sum against the closed form.
quantum = const.hbar * omega * 1e12 / const.e
levels = quantum * (np.arange(600) + 0.5)
weights = np.exp(-levels / kT)
energy_sum = np.sum(levels * weights) / np.sum(weights)
energy_quantum = 0.5 * quantum / np.tanh(0.5 * quantum / kT)
assert abs(energy_sum / energy_quantum - 1) < 1e-9
wavelength = const.h / np.sqrt(2 * np.pi * mass_kg * const.k * T) * 1e9

# Diffusion: extra drag added to an intrinsic friction that has memory.
D_nm2ps = D_cm2s * 100.0
xi = kT / (M * D_nm2ps)
D_slowed = D_cm2s * xi / (xi + gamma)
intrinsic_memory = 0.02
liquid = np.array([[-gamma, 1], [-xi / intrinsic_memory, -1 / intrinsic_memory]])
times = np.linspace(0, 2, 4001)
propagator = expm(liquid * times[1])
state = np.array([1.0, 0.0])
correlation = []
for _ in times:
    correlation.append(state[0])
    state = propagator @ state
D_integral = kT / M * simpson(np.array(correlation), x=times) / 100.0
assert abs(D_integral / D_slowed - 1) < 1e-4

# Thermal energy of four free electrons per ion in the metallic melt.
valence = 4
n_e = valence * density / mass_kg
E_F = const.hbar**2 * (3 * np.pi**2 * n_e)**(2 / 3) / (2 * const.m_e) / const.e
electron_heat = np.pi**2 / 4 * valence * kT**2 / E_F


def fermi_moment(mu, power_of_E):
    def integrand(E):
        occupation = 0.5 * (1 - np.tanh((E - mu) / (2 * kT)))
        return 1.5 * valence * E**(power_of_E + 0.5) / E_F**1.5 * occupation
    edges = [0, mu - 30 * kT, mu, mu + 30 * kT]
    return sum(quad(integrand, lo, hi, epsabs=1e-11, epsrel=1e-11, limit=200)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


mu = brentq(lambda m: fermi_moment(m, 0) - valence, 0.9 * E_F, 1.1 * E_F, xtol=1e-12)
electron_heat_direct = fermi_moment(mu, 1) - 0.6 * valence * E_F
assert abs(electron_heat_direct / electron_heat - 1) < 0.02

print("DOUBLE WELL, reduced units")
print(f"target kT = {well_kT:.3f}, target <x^2> = {x2_target:.4f}")
print(f"position-dependent drag: kT = {kT_vary:.4f}, <x^2> = {x2_vary:.4f}")
print(f"constant total drag: kT = {kT_heat:.4f}, <x^2> = {x2_heat:.4f}")
print(f"noise omitted: kT = {kT_omit:.4f}, theory {kT_omit_theory:.4f}")
print(f"recovered gamma_D = {gD_recovered:.3f}, input {well_gD:.3f}")
print("GERMANIUM ION, inputs")
print(f"temperature = {T:.0f} K, kT = {kT:.5f} eV")
print(f"mass = {mass_u:.2f} u = {M:.4f} eV ps^2/nm^2")
print(f"rough frequency = {freq_THz:.1f} THz, omega = {omega:.2f} rad/ps")
print(f"gamma_D = {gD:.2f} 1/ps, gamma_L = {gL:.2f} 1/ps")
print(f"time step = {dt*1000:.1f} fs")
print("NOISE AND FORCES, per Cartesian component")
print(f"noise strength S = {S:.5f} eV^2 ps/nm^2")
print(f"noise strength S = {S*const.e**2*1e6:.3e} N^2 s")
print(f"part due to gamma_D = {2*gD*M*kT:.5f} eV^2 ps/nm^2")
print(f"rms random force in one step = {np.sqrt(S/dt):.3f} eV/nm")
print(f"rms friction error force = {gD*np.sqrt(M*kT):.4f} eV/nm")
print(f"rms harmonic force = {omega*np.sqrt(M*kT):.3f} eV/nm")
print("WITHOUT CORRECT COMPENSATION")
print(f"initial energy loss per ion = {3*gD*kT:.4f} eV/ps")
print(f"initial harmonic cooling rate = {gD*T:.1f} K/ps")
print(f"temperature after 1 ps, no noise or thermostat = {T_after_1ps:.1f} K")
print(f"temperature with thermostat noise only = {sampled_T(0):.1f} K")
print(f"temperature if gamma_D is guessed 10% low = {sampled_T(0.9*gD):.1f} K")
print("TWO COUPLED IONS, masses M and 2M")
print(f"total frictions = {pair_gamma[0]:.2f}, {pair_gamma[1]:.2f} 1/ps")
print(f"common noise friction = {pair_gamma.mean():.2f} 1/ps")
print(f"resulting temperatures = {pair_T[0]:.1f}, {pair_T[1]:.1f} K")
print("NEGLECTED EFFECTS")
print(f"friction memory time = {tau*1000:.1f} fs")
print(f"memory: kinetic temperature = {T_kin_memory:.1f} K")
print(f"memory: configurational temperature = {T_conf_memory:.1f} K")
print(f"time step: kinetic temperature = {T_kin_step:.2f} K")
print(f"vibrational quantum = {quantum*1000:.2f} meV")
print(f"quantum excess of mode energy = {100*(energy_quantum/kT-1):.3f} %")
print(f"thermal wavelength of ion = {wavelength:.5f} nm")
print(f"rough diffusion coefficient = {D_cm2s:.1e} cm^2/s")
print(f"intrinsic friction = {xi:.2f} 1/ps")
print(f"slowed diffusion coefficient = {D_slowed:.3e} cm^2/s")
print(f"diffusion reduction = {100*(1-D_slowed/D_cm2s):.2f} %")
print(f"rough melt density = {density/1000:.1f} g/cm^3")
print(f"free-electron Fermi energy = {E_F:.2f} eV")
print(f"electronic thermal energy = {electron_heat:.5f} eV per ion")
print(f"its ratio to 3kT = {100*electron_heat/(3*kT):.2f} %")
print("verified")
```

Running it gives:

```
DOUBLE WELL, reduced units
target kT = 0.500, target <x^2> = 0.8935
position-dependent drag: kT = 0.5012, <x^2> = 0.8919
constant total drag: kT = 0.4996, <x^2> = 0.8939
noise omitted: kT = 0.3006, theory 0.3000
recovered gamma_D = 0.398, input 0.400
GERMANIUM ION, inputs
temperature = 1250 K, kT = 0.10772 eV
mass = 72.63 u = 0.7528 eV ps^2/nm^2
rough frequency = 5.0 THz, omega = 31.42 rad/ps
gamma_D = 0.20 1/ps, gamma_L = 0.30 1/ps
time step = 2.0 fs
NOISE AND FORCES, per Cartesian component
noise strength S = 0.08108 eV^2 ps/nm^2
noise strength S = 2.081e-33 N^2 s
part due to gamma_D = 0.03243 eV^2 ps/nm^2
rms random force in one step = 6.367 eV/nm
rms friction error force = 0.0570 eV/nm
rms harmonic force = 8.946 eV/nm
WITHOUT CORRECT COMPENSATION
initial energy loss per ion = 0.0646 eV/ps
initial harmonic cooling rate = 250.0 K/ps
temperature after 1 ps, no noise or thermostat = 1023.4 K
temperature with thermostat noise only = 750.0 K
temperature if gamma_D is guessed 10% low = 1200.0 K
TWO COUPLED IONS, masses M and 2M
total frictions = 0.35, 0.65 1/ps
common noise friction = 0.50 1/ps
resulting temperatures = 1615.2, 1053.4 K
NEGLECTED EFFECTS
friction memory time = 5.0 fs
memory: kinetic temperature = 1263.4 K
memory: configurational temperature = 1262.1 K
time step: kinetic temperature = 1251.23 K
vibrational quantum = 20.68 meV
quantum excess of mode energy = 0.307 %
thermal wavelength of ion = 0.00579 nm
rough diffusion coefficient = 1.0e-04 cm^2/s
intrinsic friction = 14.31 1/ps
slowed diffusion coefficient = 9.662e-05 cm^2/s
diffusion reduction = 3.38 %
rough melt density = 5.5 g/cm^3
free-electron Fermi energy = 11.73 eV
electronic thermal energy = 0.00976 eV per ion
its ratio to 3kT = 3.02 %
verified
```
